Why static screening can misjudge remote-phonon scattering near the plasmon frequency

**Question.** Polar vibrations of a gate oxide produce an oscillating electric field in the channel of a transistor, and this field scatters the carriers. The carriers also respond to it. If their response is described by static screening, the field is always weakened. Why can this be wrong, even in direction, when the phonon frequency lies slightly above the plasmon frequency of the channel?

**Answer.** Static screening assumes that the carriers have time to settle into the troughs of the potential. When the field oscillates too fast for that, inertia decides where they gather, and they gather at the crests.

**Inertia reverses the response**

Take a thin electron sheet of density n and mass m, in atomic units, with T standing for k_BT. Let φ be the total potential energy of an electron, varying as exp(iqx − iωt), and δn the density change. For cold carriers without collisions, Newton's law and continuity read

−iωmu = −iqφ,  −iωδn = −iqnu.

The first gives u = qφ/(mω). Inserted in the second, it gives

δn = χφ,  χ = +nq²/(mω²).

The sign is positive: electrons are densest where their potential energy is highest. A free particle driven by an oscillating force is displaced against the force, and the force points away from the crests.

A slowly varying potential acts differently. The carriers stay in equilibrium, and φ acts as a local lowering of the chemical potential μ, so δn = −Dφ with D = ∂n/∂μ. For one parabolic valley with two spins, n = (mT/π) ln(1 + e^(μ/T)). Differentiating and eliminating μ gives

D = (m/π)[1 − exp(−πn/(mT))].

**From the response to the gain**

A density wave δn adds the potential vδn, where v > 0 is the repulsion at wave vector q. With an applied potential φ_ext,

φ = φ_ext + vχφ,  so  φ/φ_ext = 1/(1 − vχ).

For the cold sheet vχ = ωp²/ω², with ωp² = nq²v/m, and therefore

φ/φ_ext = ω²/(ω² − ωp²).

Above ωp the product vχ lies between 0 and 1. The gain is then the series 1 + vχ + (vχ)² + …, in which every term adds to the applied field. This is the amplification, and it is large just above ωp. Below ωp the total field is reversed. Its magnitude still exceeds the applied one while ω²/(ωp² − ω²) > 1, that is, for ω > ωp/√2. At lower frequencies the cold sheet screens.

Static screening replaces χ by −D and gives 1/(1 + vD), which is below 1 at every frequency. Since a golden-rule scattering rate contains the squared potential, the error enters squared.

A simulation of cold particles in a slowly raised wave, including their own repulsion, gives gains of 5.72, −2.61 and −0.33 at ω/ωp = 1.10, 0.85 and 0.50. The formula gives 5.76, −2.60 and −0.33.

**The phonon in the gate stack**

The applied field comes from a phonon that the carriers can act back on, so its frequency is not fixed in advance. Place the sheet at z = 0 in a semiconductor of permittivity ε_s. The oxide begins at z = −d, has thickness t and ends on an ideal metal. Retardation is neglected. For a unit density wave, the potential in the semiconductor is

φ = b[e^(−q|z|) + r e^(−qd) e^(−q(z+d))].

The jump of slope at the sheet requires 2qbε_s = 4π, so b = 2π/(qε_s). In the oxide φ is proportional to sinh[q(z+d+t)], which vanishes at the metal. Continuity of φ and of permittivity times slope at z = −d gives

ε_s(1 − r) = Y(1 + r),  Y = ε_ox(ω) coth(qt),
r = (ε_s − Y)/(ε_s + Y).

The interaction within the sheet is thus G = (2π/(qε_s))(1 + r e^(−2qd)). For an oxide with one polar mode,

ε_ox = ε∞ + (ε0 − ε∞)ωT²/(ωT² − ω²).

Let Y0 and Y∞ be Y with ε0 and ε∞, and r0 and r∞ the corresponding reflection factors. The denominator of r vanishes at

ωs² = ωT²(ε_s + Y0)/(ε_s + Y∞).

As a function of ω², r has this single pole. Its values at infinite and zero frequency fix the rest:

r = r∞ + (r∞ − r0)ωs²/(ω² − ωs²).

Hence

G = v[1 + Cωs²/(ω² − ωs²)],
v = (2π/(qε_s))(1 + r∞e^(−2qd)),
C = (r∞ − r0)e^(−2qd)/(1 + r∞e^(−2qd)).

Because Y0 > Y∞, C is positive. Because 1 − C = (1 + r0e^(−2qd))/(1 + r∞e^(−2qd)) and r0 > −1, C is below 1.

An oscillator of frequency ωs with squared zero-point potential M² contributes 2ωsM²/(ω² − ωs²) to the interaction. Comparison gives M² = Cωsv/2.

**Back-action removes the divergence but not the amplification**

With the carriers included, the interaction is W = G/(1 − Gχ). Its poles are the coupled modes. Setting Gχ = 1 and multiplying by ω²(ω² − ωs²) gives

(ω² − ωp²)(ω² − ωs²) = Cωp²ωs².

Write a = ωp²/ωs² and x = ω²/ωs². Then

(x − 1)(x − a) = Ca,
x± = (1 + a)/2 ± √[(1 − a)²/4 + Ca].

The upper mode lies above both ωp and ωs, so its gain is finite. In the same variables,

W = v x(x − 1 + C)/[(x − x₊)(x − x₋)].

Near a mode of frequency ω_i, W has the form 2ω_iA/(ω² − ω_i²), where A is the squared zero-point potential of that mode. Let x now denote the mode's own value. The other root is 1 + a − x, so

A = (vωs/2) √x (x − 1 + C)/(2x − 1 − a).

The mode equation gives (x − 1)/C = a/(x − a), hence (x − 1 + C)/C = x/(x − a). Dividing A by M² = Cωsv/2 yields

F = A/M² = x^(3/2)/[(x − a)(2x − 1 − a)].

This can be split as

F = [x/(x − a)]² · [(x − a)/(2x − 1 − a)] · [1/√x].

The first factor is the squared field gain at the actual mode frequency. The second is the phonon content: two oscillators with squared frequencies a and 1 and coupling √(Ca) have phonon weight (x − a)²/[(x − a)² + Ca], which the mode equation reduces to this form. The third is the ratio of squared zero-point displacements, ωs divided by the mode frequency, which is below 1 for the stiffer upper mode.

For the upper mode F always exceeds 1 in this model. Its logarithmic derivative is

3/(2x) − 1/(x − a) − 2/(2x − 1 − a).

Each of the last two terms is larger in magnitude than 1/x, so F falls as x rises. Since C < 1, x stays below its value 1 + a at C = 1, where F = √(1 + a). Therefore

F₊ > √(1 + a) > 1.

Two limits show what back-action does. If ωp < ωs and Ca ≪ (1 − a)², the mode hardly moves and F₊ tends to 1/(1 − a)², the fixed-frequency result. If a = 1, then x₊ = 1 + √C and F₊ = (1 + √C)^(3/2)/(2C), which is finite for any coupling.

For static screening, put χ = −D and s = vD. The denominator 1 + GD vanishes at

ω_st² = ωs²[1 − Cs/(1 + s)],

and the residue there gives

F_st = (ωs/ω_st)/(1 + s)².

Because C < 1, ω_st²/ωs² > 1/(1 + s), so F_st < (1 + s)^(−3/2) < 1. With the dynamic response the upper mode, which includes the plasmon's own field, is therefore stronger than the bare phonon, whereas static screening makes the phonon weaker.

**Numbers for a quantum-well channel**

Take an InGaAs well under HfO2 at 300 K, with density 10¹² cm⁻², mass 0.045, depth 5 nm and oxide thickness 10 nm. The wave vector 0.0345 nm⁻¹ is chosen so that the phonon, at 0.0201 eV, lies 10 % above the cold-carrier plasmon, at 0.0183 eV. Then a = 0.826 and C = 0.389.

At fixed frequency the gain is 1/(1 − 0.8264) ≈ 5.76, or 33 when squared. This is not the strength of the real mode, because Ca = 0.32 is far larger than (1 − a)² = 0.03. The upper mode moves to 0.0245 eV, where the squared gain is 5.07. With phonon content 0.576 and x = 1.487,

F₊ = 5.07 × 0.576/√1.487 ≈ 2.39.

The bound is 1.35. The lower mode, at 0.0117 eV, has F₋ = 0.35. Static screening has s = 2.72 and ω_st = 0.0170 eV, so

F_st = (0.0201/0.0170)/3.72² ≈ 0.085.

The upper mode is thus 28 times stronger than the statically screened phonon at this wave vector. This is a ratio of squared potentials, not of mobilities. Nor is it a strengthening of the phonon alone: without any phonon, the plasmon would already have a squared potential of 2.34M², nearly all of F₊M². Momentum given to other carriers through the plasmon part of the mode has not yet left the electron system.

**Which carriers feel the amplification**

A carrier absorbing (q, ω) must satisfy k·q/m + q²/(2m) = ω. Its velocity along q is therefore ω/q − q/(2m), and for the upper mode in a parabolic band its energy is at least 0.137 eV. The thermal occupation there is about 0.03. These two numbers depend strongly on the band shape. With a nonparabolicity of 1.2 eV⁻¹ the phase velocity of the mode is close to the limiting velocity of the band, so the threshold rises to roughly 0.3 eV and the occupation falls to 10⁻⁴ or less. Such carriers also damp the plasmon, so strong scattering by this wave and an undamped plasmon are competing requirements.

A thermal response with collisions, for a mobility of 5000 cm²/Vs, gives a squared field factor of 3.7 at the cold upper-mode frequency, instead of 5.07; the upper peak itself moves to about 0.027 eV. At the bare phonon frequency the same response gives 1.06 instead of 33, so for a parabolic band the amplification at that frequency and this wave vector is almost gone. The main cause is the carriers' own motion, which raises the plasmon to about 0.025 eV, above the bare phonon. Cooling would not bring the plasmon back below the phonon. "Cold" means carriers at rest, and at this density Fermi motion alone puts the plasmon at 0.0225 eV at zero temperature. Without collisions, the squared factor at the bare phonon frequency would be about 5 at zero temperature, with the field reversed, and about 0.5 at 300 K. Collisions alone, with cold carriers, would leave it at about 11. The squared static factor is 0.2687² ≈ 0.072, still far too small at both frequencies. The amplification shifts to smaller wave vectors: at 0.024 and 0.028 nm⁻¹ the same thermal response gives about 3.6 at the bare phonon frequency, against static values of 0.05 and 0.06.

With collisions ten times weaker, the factor at the cold upper-mode frequency is 10.2, above the cold value. Thermal motion can act in this direction: a carrier with velocity u along q responds as q²/[m(ω − qu)²], whose average for small u is (q²/(mω²))(1 + 3q²⟨u²⟩/ω²). At the upper mode, where the cold vχ is 0.56, this correction brings vχ closer to 1. The correction is not small here, so it shows only the direction: the full response gives vχ ≈ 1.04 − 0.31i, and the imaginary part, which describes damping, sets the size of the factor.

For a carrier of energy kT the picture changes. At the smallest wave vector with which it can absorb a bare phonon, 0.056 nm⁻¹, the phonon lies below the plasmon, at 0.76 ωp. The thermal squared factor is 0.20 and the static one 0.11. The cold formula would give 1.9, so there it is the worse guide. At 0.144 nm⁻¹ the thermal and static factors are 0.32 and 0.31. For these carriers static screening errs by less than a factor of two at the two wave vectors examined.

**Relation to real devices**

The material parameters are rough typical values. The 10 nm oxide is thick for a scaled transistor; a thinner one changes v, C and the matching wave vector. The assumptions that matter most here are cold carriers and the absence of collisions: giving up both together takes the squared gain at the bare phonon frequency from 33 to 1.06 in a parabolic band. The collision width is 0.005 eV and varies inversely with mobility, so near 1300 cm²/Vs it would equal the phonon energy and an undamped plasmon would be no useful starting point.

The channel's own polar lattice has a permittivity that depends on frequency. Taken at the bare phonon energy, it lowers the ωp used in the gain formula by about 3.4 %; taken at the upper-mode energy, by 7 %. With the phonon held fixed, the 3.4 % shift alone reduces the cold gain from 5.8 to about 4.4. With the confinement energy ignored, a nonparabolicity of 1.2 eV⁻¹ lowers ωp by about 6 % at zero temperature and 8 % at 300 K. Near the resonance this matters: included in the thermal response with collisions, it raises the squared factor at the bare phonon frequency from 1.06 to about 2.8, and at the cold upper-mode frequency from 3.7 to about 4.6. The upper HfO2 mode and a 1 nm interlayer of permittivity 9 each shift ωp by about 1 %.

Static screening is therefore unsafe for fast carriers exchanging small wave vectors with a weakly damped sheet. Where damping is strong or the phase velocity ω/q is comparable with carrier velocities, the thermal, frequency-dependent response is needed to decide between screening and amplification.

Values computed for the example and the checks

```
density 1.0e+12 cm^-2; mass 0.045 m_e
mobility 5000 cm2/Vs; temperature 300 K
depth 5.0 nm; oxide 10.0 nm
eps channel 13.9; oxide static 22.0, high 6.5
oxide TO energy 0.0130 eV
w/wp 1.10: gain simulated 5.721, formula 5.762
w/wp 0.85: gain simulated -2.608, formula -2.604
w/wp 0.50: gain simulated -0.333, formula -0.333
wave vector 0.03449 nm^-1
background repulsion 16.601 eV nm^2
plasmon 0.01829 eV; phonon 0.02012 eV
coupling C 0.3893; a 0.8264
field gain at bare phonon 5.762; squared 33.20
upper mode 0.02453 eV; lower 0.01172 eV
field gain at upper mode 2.251
phonon content of upper mode 0.5756
relative strength upper 2.392; lower 0.354
lower bound for upper strength 1.351
static vD 2.722; static field factor 0.2687
static mode 0.01701 eV; strength 0.0853
upper strength / static strength 28.0
Squared field factors beyond the cold model:
upper mode, cold 5.067
upper mode, thermal, collisions/10: 10.210
upper mode, thermal, full collisions: 3.680
bare phonon energy, thermal, full collisions: 1.060
collision width 0.00515 eV
Fermi energy at 0 K 0.0532 eV; kT 0.0259 eV
least carrier energy to absorb upper mode 0.1373 eV
occupation at that energy 3.26e-02
Carrier of energy kT, squared field factors:
smallest q 0.0555 nm^-1; phonon/plasmon 0.762
  dynamic 0.1956; static 0.1139
middle q 0.1439 nm^-1; phonon/plasmon 0.425
  dynamic 0.3248; static 0.3098
Changes of plasmon energy from neglected effects:
nonparabolic mass -5.8 %
channel lattice -7.3 %; its eps 17.75
upper HfO2 mode -1.4 %
1 nm interlayer of eps 9: 1.1 %
8 nm well: direct repulsion factor 0.9454
hard-wall second-subband gap 0.392 eV
retardation ratio w/(cq) 0.00360
```
